# Why confinement does not make silicon nanocrystals direct-gap emitters: a numerical check

```python
# Result under test: in a hard-walled indirect-gap sphere of radius R the
# zero-phonon (ZP) strength is F(k0)^2 and the phonon-assisted (PA) strength is
#   (2n+1) * D^2 hbar / (2 rho omega Delta^2) * I4,
# both in units of |p|^2.  F is the Fourier transform of the product of electron
# and hole envelopes, I4 the integral of their squared product, k0 the valley
# wavevector, D the optical coupling, rho the mass density, omega the phonon
# frequency, n its occupation, Delta the distance to the virtual Gamma state.
# Averaged over the oscillation of F with R, PA/ZP grows as R^5 at large R.
# Lengths are in nm and energies in eV unless stated.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import sici

pi = np.pi


def Si(x):
    return sici(x)[0]


def overlap_closed(Q):
    return (Si(Q) - 0.5 * Si(Q + 2 * pi) - 0.5 * Si(Q - 2 * pi)) / Q


# ---------- sphere: closed forms against quadrature ----------
for Q in (3.0, 9.8, 14.7, 24.0):
    direct = quad(lambda r: 2 * np.sin(pi * r)**2 * np.sinc(Q * r / pi),
                  0, 1, epsabs=1e-12, limit=200)[0]
    assert abs(direct - overlap_closed(Q)) < 1e-9
Q_far = 20 * pi
tail = 4 * pi**2 * np.cos(Q_far) / (Q_far**2 * (Q_far**2 - 4 * pi**2))
tail_ratio = overlap_closed(Q_far) / tail
assert abs(tail_ratio - 1) < 0.01
I4_unit = Si(2 * pi) - 0.5 * Si(4 * pi)
I4_direct = quad(lambda r: np.sin(pi * r)**4 / (pi * r**2), 0, 1)[0]
I4_phonons = quad(lambda q: q**2 * overlap_closed(q)**2 / (2 * pi**2),
                  1e-6, 80, limit=400)[0]
assert abs(I4_direct - I4_unit) < 1e-8
assert abs(I4_phonons / I4_unit - 1) < 1e-4

# ---------- microscopic chain with an indirect gap ----------
k_chain = 0.85 * pi
t2 = 0.15
t1 = -4 * t2 * np.cos(k_chain)
w_chain = 0.06


def chain(N):
    H = t1 * (np.eye(N, k=1) + np.eye(N, k=-1))
    H += t2 * (np.eye(N, k=2) + np.eye(N, k=-2))
    hop = np.eye(N, k=1) + np.eye(N, k=-1)
    # The valence band has its maximum at zero wavevector.
    v = eigh(hop, subset_by_index=[N - 1, N - 1])[1][:, 0]
    E, C = eigh(H, subset_by_index=[0, 1])
    return H, v, E, C


def chain_strengths(N):
    H, v, E, C = chain(N)
    tau = 2 * np.cos(pi / (N + 1))
    E_gamma = t1 * tau + t2 * (tau**2 - 2)
    zp, pa, pa_formula = 0.0, 0.0, 0.0
    for j in range(2):
        c = C[:, j]
        amplitude = v @ c
        surface = t2 * (v[0] * c[0] + v[-1] * c[-1]) / (E[j] - E_gamma)
        assert abs(amplitude - surface) < 1e-10
        zp += amplitude**2 / 2
        virtual = np.linalg.solve((E[j] - w_chain) * np.eye(N) - H, v)
        pa += np.sum((c * virtual)**2) / 2
        gap = E_gamma - E[j] + w_chain
        pa_formula += 1.5 / ((N + 1) * gap**2) / 2
    return zp, pa, pa_formula


windows = [np.arange(80, 120), np.arange(240, 280)]
scaled_zp, scaled_pa, centres, pa_checks = [], [], [], []
for sizes in windows:
    data = np.array([chain_strengths(int(N)) for N in sizes])
    length = sizes + 1.0
    scaled_zp.append(np.mean(data[:, 0] * length**6))
    scaled_pa.append(np.mean(data[:, 1] * length))
    centres.append(np.exp(np.mean(np.log(length))))
    pa_checks.append(np.mean(data[:, 1] / data[:, 2]))
log_size = np.log(centres[1] / centres[0])
power_zp = 6 - np.log(scaled_zp[1] / scaled_zp[0]) / log_size
power_pa = 1 - np.log(scaled_pa[1] / scaled_pa[0]) / log_size
# Finite chains have an effective length uncertain by a few sites.
assert abs(power_zp - 6) < 0.3
assert abs(power_pa - 1) < 0.1
assert abs(pa_checks[1] - 1) < 0.05

# Explicit electron-plus-one-phonon space against second-order theory.
N = 20
H, v, E, C = chain(N)
g = 0.002
big = np.zeros((N + N * N, N + N * N))
big[:N, :N] = H
big[N:, N:] = np.kron(H, np.eye(N)) + w_chain * np.eye(N * N)
for site in range(N):
    one = N + site * N + site
    big[site, one] = big[one, site] = g
dressed = eigh(big, subset_by_index=[0, 0])[1][:, 0]
explicit = np.sum((v @ dressed[N:].reshape(N, N))**2)
virtual = np.linalg.solve((E[0] - w_chain) * np.eye(N) - H, v)
second_order = g**2 * np.sum((C[:, 0] * virtual)**2)
phonon_check = explicit / second_order
assert abs(phonon_check - 1) < 0.01

# ---------- silicon example: rough typical parameters ----------
a = 0.543
k0 = 0.85 * 2 * pi / a
D = 50.0
rho = 2330.0
w_ph = 0.057
Delta = 2.2
Delta_v = 3.0
gap = 1.12
T = 300.0
eps_r = 11.7
ml, mt, mh = 0.92, 0.19, 0.50
me = 3 / (1 / ml + 2 / mt)
V_e, V_h, m_out = 3.2, 4.5, 0.50
eV = const.e
h2 = const.hbar**2 / (2 * const.m_e) / eV * 1e18
n_ph = 1 / np.expm1(w_ph * eV / (const.k * T))


def coupling_volume(D_value):
    D_SI = D_value * eV * 1e9
    square = D_SI**2 * const.hbar**2 / (2 * rho * w_ph * eV)
    return square / (Delta * eV)**2 * 1e27


G = coupling_volume(D)
thermal = 2 * n_ph + 1
period = 2 * pi / k0
offsets = ((np.arange(32) + 0.5) / 32 - 0.5) * period


def hard_strengths(d, D_value=D):
    R = np.asarray(d) / 2
    zp = overlap_closed(k0 * R)**2
    pa = thermal * coupling_volume(D_value) * I4_unit / R**3
    return zp, pa


def hard_average(d):
    zp, pa = hard_strengths(d + offsets)
    return np.mean(zp), np.mean(pa)


diameters = np.arange(1.2, 8.0, 0.002)
crossovers = []
for factor in (0.5, 1.0, 2.0):
    zp, pa = hard_strengths(diameters, factor * D)
    assert np.all(pa[diameters >= 3] > zp[diameters >= 3])
    below = np.where(zp >= pa)[0]
    assert len(below) > 0
    crossovers.append(diameters[below[-1]])

# ---------- finite barriers with a mass step ----------
x_g, w_g = np.polynomial.legendre.leggauss(100)


def barrier_envelope(R, r, m_in, V):
    def kappa(u):
        return np.sqrt(max(m_out * (V - h2 * (u / R)**2 / m_in) / h2, 0))

    def mismatch(u):
        return u / np.tan(u) - 1 + m_in / m_out * (kappa(u) * R + 1)

    top = min(pi - 1e-9, R * np.sqrt(m_in * V / h2))
    u = brentq(mismatch, 1e-4, top)
    inside = np.sin(u * np.minimum(r, R) / R) / r
    decay = np.exp(-kappa(u) * np.maximum(r - R, 0))
    return inside * decay, h2 * (u / R)**2 / m_in


def barrier_strengths(d, Ve=V_e, Vh=V_h):
    R = d / 2
    r = np.r_[R * (x_g + 1) / 2, R + x_g + 1]
    w = 4 * pi * r**2 * np.r_[R * w_g / 2, w_g]
    fe, Ee = barrier_envelope(R, r, me, Ve)
    fh, Eh = barrier_envelope(R, r, mh, Vh)
    fe /= np.sqrt(np.sum(w * fe**2))
    fh /= np.sqrt(np.sum(w * fh**2))
    F = np.sum(w * fe * fh * np.sinc(k0 * r / pi))
    I4 = np.sum(w * fe**2 * fh**2)
    return F**2, thermal * G * I4, Ee, Eh, F


F_limit = barrier_strengths(3.0, 1e6, 1e6)[4]
assert abs(F_limit - overlap_closed(1.5 * k0)) < 2e-5


def barrier_ratio(d):
    data = np.array([barrier_strengths(x)[:2] for x in d + offsets])
    return np.mean(data[:, 1]) / np.mean(data[:, 0])


# ---------- anisotropic electron mass in a hard sphere ----------
x, wx = np.polynomial.legendre.leggauss(60)
r, u = np.meshgrid((x + 1) / 2, (x + 1) / 2, indexing="ij")
weight = 4 * pi * r**2 * np.outer(wx / 2, wx / 2)
z, s, lateral = r * u, r**2, r * np.sqrt(1 - u**2)


def ellipsoidal_state(m_long, m_trans):
    values, dz, dl = [], [], []
    for p in range(6):
        for b in range(6 - p):
            radial = (1 - s) * s**p
            slope = p * s**(p - 1.0) - (p + 1) * s**p
            f = radial * z**(2 * b)
            norm = np.sqrt(np.sum(weight * f**2))
            values.append(f / norm)
            dl.append(2 * lateral * slope * z**(2 * b) / norm)
            along = 2 * z * slope * z**(2 * b)
            along = along + radial * 2 * b * z**(2 * b - 1.0)
            dz.append(along / norm)
    values, dz, dl = map(np.array, (values, dz, dl))
    S = np.einsum("irs,jrs,rs->ij", values, values, weight, optimize=True)
    K = np.einsum("irs,jrs,rs->ij", dz, dz, weight, optimize=True) / m_long
    K += np.einsum("irs,jrs,rs->ij", dl, dl, weight, optimize=True) / m_trans
    energy, vectors = eigh(K, S)
    return energy[0], np.tensordot(vectors[:, 0], values, axes=1)


hole = np.sin(pi * r) / (r * np.sqrt(2 * pi))


def axial_overlap(state, Q):
    return np.sum(weight * state * hole * np.cos(Q * z))


E_iso, state_iso = ellipsoidal_state(1.0, 1.0)
assert abs(E_iso - pi**2) < 1e-5
for Q in (9.8, 14.7):
    F_test = abs(axial_overlap(state_iso, Q))
    assert abs(F_test - abs(overlap_closed(Q))) < 1e-5
E_aniso, state_aniso = ellipsoidal_state(ml, mt)
Q_window = k0 * (3.0 + offsets) / 2
zp_aniso = np.mean([axial_overlap(state_aniso, Q)**2 for Q in Q_window])
I4_aniso = np.sum(weight * state_aniso**2 * hole**2)
zp3, pa3 = hard_average(3.0)
ratio_aniso = pa3 * I4_aniso / I4_unit / zp_aniso

# ---------- some other neglected effects at 3 nm ----------
R = 1.5
E_e, E_h = h2 * pi**2 / (me * R**2), h2 * pi**2 / (mh * R**2)
coulomb_unit = quad(lambda y: 4 * np.sin(pi * y)**2
                    * (1 - np.sinc(2 * y)), 0, 1)[0]
coulomb = coulomb_unit * eV / (4 * pi * const.epsilon_0 * eps_r * R * 1e-9)
_, _, E_e_soft, E_h_soft, _ = barrier_strengths(3.0)
photon = gap + E_e_soft + E_h_soft - coulomb
path_minus = (1 - Delta / Delta_v)**2
path_plus = (1 + Delta / Delta_v)**2
soft3, soft5 = barrier_ratio(3.0), barrier_ratio(5.0)
assert soft3 > 1 and soft5 > soft3
assert E_e < Delta

print("INPUTS (rough typical silicon values)")
print(f"lattice constant {a:.3f} nm; valley k0 {k0:.3f} 1/nm")
print(f"coupling D {D:.0f} eV/nm; density {rho:.0f} kg/m^3")
print(f"phonon energy {w_ph:.3f} eV; temperature {T:.0f} K")
print(f"Gamma denominator {Delta:.1f} eV; indirect gap {gap:.2f} eV")
print(f"masses ml {ml:.2f}, mt {mt:.2f}, mean me {me:.3f}, mh {mh:.2f} m0")
print(f"barriers: electron {V_e:.1f}, hole {V_h:.1f} eV; mass {m_out:.2f} m0")
print(f"relative permittivity {eps_r:.1f}; valence path {Delta_v:.1f} eV")
print("CHECKS")
print(f"I4*R^3: closed {I4_unit:.6f}, phonon sum {I4_phonons:.6f}")
print(f"overlap / large-Q law at Q=20 pi: {tail_ratio:.5f}")
print(f"chain decay powers: ZP {power_zp:.3f}, PA {power_pa:.3f}")
print(f"chain PA / envelope formula, long chains: {pa_checks[1]:.4f}")
print(f"explicit phonon / second-order strength: {phonon_check:.5f}")
print("HARD-WALL EXAMPLE")
print(f"phonon occupation {n_ph:.4f}; factor 2n+1 {thermal:.4f}")
print(f"coupling volume D^2 hbar/(2 rho omega Delta^2) {G:.3e} nm^3")
print(f"averaging period in diameter {period:.3f} nm")
print(f"at exactly 3 nm: Q {k0*R:.3f}, F {overlap_closed(k0*R):.3e}")
for d in (2.0, 3.0, 4.0, 5.0):
    zp, pa = hard_average(d)
    print(f"d {d:.0f} nm: mean ZP {zp:.2e}, PA {pa:.2e}, PA/ZP {pa/zp:.3g}")
for factor, d in zip((0.5, 1.0, 2.0), crossovers):
    print(f"last crossover for D={factor*D:.0f} eV/nm: {d:.2f} nm")
print("NEGLECTED EFFECTS AT 3 nm")
print(f"hard-wall energies: electron {E_e:.3f}, hole {E_h:.3f} eV")
print(f"finite-wall energies: electron {E_e_soft:.3f}, hole {E_h_soft:.3f} eV")
print(f"Gamma edge above confined electron, hard wall {Delta-E_e:.3f} eV")
print(f"PA factor if denominator loses E_e: {(Delta/(Delta-E_e))**2:.2f}")
print(f"Coulomb energy {coulomb:.3f} eV; finite-wall photon {photon:.3f} eV")
print(f"photon-energy factor for phonon emission {1-w_ph/photon:.3f}")
print(f"PA/ZP with anisotropic electron mass {ratio_aniso:.3g}")
print(f"PA/ZP, barriers and mass step: 3 nm {soft3:.3g}, 5 nm {soft5:.3g}")
print(f"hard-wall PA/ZP with ZP alone raised sixfold {pa3/zp3/6:.3g}")
print(f"second-path PA factors: {path_minus:.3f} to {path_plus:.3f}")
print(f"pessimistic PA/ZP, 3 nm: {soft3*path_minus/6:.3g}")
print(f"pessimistic PA/ZP, 5 nm: {soft5*path_minus/6:.3g}")
print("all good")
```

Running it gives:

```
INPUTS (rough typical silicon values)
lattice constant 0.543 nm; valley k0 9.836 1/nm
coupling D 50 eV/nm; density 2330 kg/m^3
phonon energy 0.057 eV; temperature 300 K
Gamma denominator 2.2 eV; indirect gap 1.12 eV
masses ml 0.92, mt 0.19, mean me 0.258, mh 0.50 m0
barriers: electron 3.2, hole 4.5 eV; mass 0.50 m0
relative permittivity 11.7; valence path 3.0 eV
CHECKS
I4*R^3: closed 0.672071, phonon sum 0.672071
overlap / large-Q law at Q=20 pi: 0.99694
chain decay powers: ZP 5.964, PA 0.997
chain PA / envelope formula, long chains: 0.9979
explicit phonon / second-order strength: 0.99973
HARD-WALL EXAMPLE
phonon occupation 0.1239; factor 2n+1 1.2479
coupling volume D^2 hbar/(2 rho omega Delta^2) 1.350e-04 nm^3
averaging period in diameter 0.639 nm
at exactly 3 nm: Q 14.753, F -3.776e-04
d 2 nm: mean ZP 2.33e-05, PA 1.19e-04, PA/ZP 5.11
d 3 nm: mean ZP 5.00e-07, PA 3.43e-05, PA/ZP 68.6
d 4 nm: mean ZP 5.30e-08, PA 1.43e-05, PA/ZP 271
d 5 nm: mean ZP 5.72e-09, PA 7.30e-06, PA/ZP 1.28e+03
last crossover for D=25 eV/nm: 2.06 nm
last crossover for D=50 eV/nm: 1.57 nm
last crossover for D=100 eV/nm: 1.48 nm
NEGLECTED EFFECTS AT 3 nm
hard-wall energies: electron 0.647, hole 0.334 eV
finite-wall energies: electron 0.439, hole 0.283 eV
Gamma edge above confined electron, hard wall 1.553 eV
PA factor if denominator loses E_e: 2.01
Coulomb energy 0.147 eV; finite-wall photon 1.695 eV
photon-energy factor for phonon emission 0.966
PA/ZP with anisotropic electron mass 432
PA/ZP, barriers and mass step: 3 nm 62.4, 5 nm 849
hard-wall PA/ZP with ZP alone raised sixfold 11.4
second-path PA factors: 0.071 to 3.004
pessimistic PA/ZP, 3 nm: 0.74
pessimistic PA/ZP, 5 nm: 10.1
all good
```
